# Burstein-Moss shift in n-type indium phosphide with hole recoil: verification in Python

```python
"""Zero-temperature Burstein-Moss shift of n-type InP.

Result under test, for parabolic bands and vertical transitions:
    shift = (hbar^2 kF^2 / 2) (1/me + 1/mh),   kF = (3 pi^2 n)^(1/3)
n: free-electron density; me, mh: electron and heavy-hole masses.
The shift is the absorption onset minus the unrenormalised gap.
Internal units: eV, nm, free-electron mass. Band parameters are
rough measured inputs, not results of this program.
"""
import numpy as np
from scipy import constants as const

KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
HC = const.h * const.c / const.e * 1e9                     # eV nm

density_cm3 = 5e18
density = density_cm3 * 1e-21  # nm^-3
mass_e = 0.08
mass_hh = 0.6
mass_lh = 0.12
gap = 1.4
refractive_index = 3.4


def fermi_wavevector(n):
    return (3 * np.pi**2 * n) ** (1 / 3)


def moss_shift(n, me, mh):
    return KINETIC * fermi_wavevector(n)**2 * (1 / me + 1 / mh)


def box_shift(n, me, mh, length=400.0):
    """Fill states of a periodic box; find the lowest allowed transition."""
    filled = int(round(n * length**3 / 2))  # two spins per orbital
    radius = (3 * filled / (4 * np.pi)) ** (1 / 3)
    limit = int(np.ceil(radius)) + 3
    axis = np.arange(-limit, limit + 1)
    squares = (axis[:, None, None]**2 + axis[None, :, None]**2
               + axis[None, None, :]**2).ravel()
    k_squared = (2 * np.pi / length)**2 * squares
    conduction = KINETIC * k_squared / me   # measured from its edge
    valence = -KINETIC * k_squared / mh     # measured from its edge
    empty = np.argsort(conduction, kind="stable")[filled:]
    return np.min(conduction[empty] - valence[empty])


kf = fermi_wavevector(density)
fermi_energy = KINETIC * kf**2 / mass_e
recoil = KINETIC * kf**2 / mass_hh
shift = moss_shift(density, mass_e, mass_hh)
shift_lh = moss_shift(density, mass_e, mass_lh)
onset = gap + shift

# Explicit filling of discrete states. The 1 % tolerance covers the
# finite spacing of energy shells in the box.
low_density = density / 5
box_main = box_shift(density, mass_e, mass_hh)
box_light = box_shift(density, mass_e, mass_lh)
box_low = box_shift(low_density, mass_e, mass_hh)
shift_low = moss_shift(low_density, mass_e, mass_hh)
assert abs(box_main / shift - 1) < 0.01
assert abs(box_light / shift_lh - 1) < 0.01
assert abs(box_low / shift_low - 1) < 0.01
assert box_main < box_light
assert abs((box_main / box_low) / 5**(2 / 3) - 1) < 0.015
assert abs((1 - fermi_energy / box_main)
           - mass_e / (mass_e + mass_hh)) < 0.01

# Two-band estimate of conduction-band non-parabolicity.
coupling_squared = gap * KINETIC * (1 / mass_e - 1)


def two_band_diagonalised(k):
    free = KINETIC * k**2
    off = np.sqrt(coupling_squared) * k
    matrix = np.array([[gap + free, off], [off, free]])
    return np.linalg.eigvalsh(matrix)[-1] - gap


root = np.sqrt(1 + 4 * coupling_squared * kf**2 / gap**2)
fermi_nonparabolic = KINETIC * kf**2 + gap / 2 * (root - 1)
shift_nonparabolic = fermi_nonparabolic + recoil
small_k = 0.01
edge_mass = KINETIC * small_k**2 / two_band_diagonalised(small_k)
assert abs(two_band_diagonalised(kf) - fermi_nonparabolic) < 1e-10
assert abs(edge_mass / mass_e - 1) < 1e-3
assert two_band_diagonalised(kf) < fermi_energy

# Finite photon wavevector: search over allowed electron states.
photon_q = 2 * np.pi * refractive_index * onset / HC
recoil_q = KINETIC * (kf - photon_q)**2 / mass_hh
k_values = np.linspace(kf, 1.3 * kf, 301)[:, None]
cosines = np.linspace(-1, 1, 401)[None, :]
hole_k_squared = k_values**2 + photon_q**2 - 2 * k_values * photon_q * cosines
energies = KINETIC * (k_values**2 / mass_e + hole_k_squared / mass_hh)
assert abs(energies.min() - (fermi_energy + recoil_q)) < 1e-10
assert energies.min() < shift

shift_light_mass = moss_shift(density, mass_e - 0.005, mass_hh)
shift_heavy_mass = moss_shift(density, mass_e + 0.005, mass_hh)

print(f"Electron density: {density_cm3:.1e} cm^-3")
print(f"Electron mass, rough input: {mass_e:.2f} m0")
print(f"Heavy-hole mass, rough input: {mass_hh:.1f} m0")
print(f"Light-hole mass, rough input: {mass_lh:.2f} m0")
print(f"Gap, rough input: {gap:.1f} eV")
print(f"Refractive index, rough input: {refractive_index:.1f} (no unit)")
print(f"hbar^2/(2 m0): {KINETIC:.6f} eV nm^2")
print(f"Fermi wavevector: {kf:.4f} nm^-1")
print(f"Free-mass energy at kF: {1000*KINETIC*kf**2:.3f} meV")
print(f"Fermi energy above conduction edge: {1000*fermi_energy:.1f} meV")
print(f"Heavy-hole recoil energy: {1000*recoil:.1f} meV")
print(f"Burstein-Moss shift: {1000*shift:.1f} meV")
print(f"Burstein-Moss shift, converted: {shift:.3f} eV")
print(f"Recoil share of shift: {100*recoil/shift:.1f} %")
print(f"Shift from filled box states: {1000*box_main:.1f} meV")
print(f"Light-hole shift from filled box: {1000*box_light:.1f} meV")
print(f"Lower comparison density: {low_density*1e21:.1e} cm^-3")
print(f"Shift at lower density: {1000*shift_low:.1f} meV")
print(f"Box shift at lower density: {1000*box_low:.1f} meV")
print(f"Absorption onset: {onset:.2f} eV")
print(f"Onset wavelength in vacuum: {HC/onset:.0f} nm")
print(f"Gap wavelength in vacuum: {HC/gap:.0f} nm")
print(f"Light-hole recoil energy: {1000*(shift_lh-fermi_energy):.1f} meV")
print(f"Light-hole onset above gap: {1000*shift_lh:.1f} meV")
print(f"Shift if me = {mass_e-0.005:.3f} m0: {1000*shift_light_mass:.1f} meV")
print(f"Shift if me = {mass_e+0.005:.3f} m0: {1000*shift_heavy_mass:.1f} meV")
print(f"Two-band P^2: {coupling_squared:.4f} eV^2 nm^2")
print(f"Two-band Fermi energy: {1000*fermi_nonparabolic:.1f} meV")
print(f"Two-band shift with recoil: {1000*shift_nonparabolic:.1f} meV")
print(f"Non-parabolic change: {1000*(shift_nonparabolic-shift):.1f} meV")
print(f"Photon wavevector in crystal: {photon_q:.4f} nm^-1")
print(f"Photon-wavevector change: {1000*(recoil_q-recoil):.1f} meV")
print("checks complete")
```

Running it gives:

```
Electron density: 5.0e+18 cm^-3
Electron mass, rough input: 0.08 m0
Heavy-hole mass, rough input: 0.6 m0
Light-hole mass, rough input: 0.12 m0
Gap, rough input: 1.4 eV
Refractive index, rough input: 3.4 (no unit)
hbar^2/(2 m0): 0.038100 eV nm^2
Fermi wavevector: 0.5290 nm^-1
Free-mass energy at kF: 10.662 meV
Fermi energy above conduction edge: 133.3 meV
Heavy-hole recoil energy: 17.8 meV
Burstein-Moss shift: 151.0 meV
Burstein-Moss shift, converted: 0.151 eV
Recoil share of shift: 11.8 %
Shift from filled box states: 150.9 meV
Light-hole shift from filled box: 221.9 meV
Lower comparison density: 1.0e+18 cm^-3
Shift at lower density: 51.7 meV
Box shift at lower density: 51.8 meV
Absorption onset: 1.55 eV
Onset wavelength in vacuum: 799 nm
Gap wavelength in vacuum: 886 nm
Light-hole recoil energy: 88.9 meV
Light-hole onset above gap: 222.1 meV
Shift if me = 0.075 m0: 159.9 meV
Shift if me = 0.085 m0: 143.2 meV
Two-band P^2: 0.6134 eV^2 nm^2
Two-band Fermi energy: 124.1 meV
Two-band shift with recoil: 141.9 meV
Non-parabolic change: -9.2 meV
Photon wavevector in crystal: 0.0267 nm^-1
Photon-wavevector change: -1.8 meV
checks complete
```
